# How lattice defects help acoustic phonons cool doped graphene: test program

```python
"""Disorder-assisted acoustic-phonon cooling of doped graphene.
Result under test (hbar = 1, temperatures are energies):
    P = A (Te^3 - Tl^3),   A = 16 zeta(3) g^2 nu1^2 / (kF l)
for weak on-site defects, s kF << Te, Tl << mu, and s << v.
P: power per area; Te, Tl: electron and lattice temperature;
v, s: electron and sound velocity; mu, kF: Fermi energy and momentum;
nu1 = kF/(2 pi v): density of states per spin and valley;
l: transport mean free path; g^2 = D^2/(2 rho s^2), with deformation
coupling D and mass density rho; n_i u^2: defect density times the
squared defect strength.  A smooth scalar defect is tested as well:
its leading amplitudes cancel.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit, zeta

ZETA3 = zeta(3)


def bose(w, T):
    return 1.0 / np.expm1(w / T)


def cubic_coefficient(g2, nu1, kfl):
    return 16 * ZETA3 * g2 * nu1**2 / kfl


def amplitudes(h_i, h_f, h_1, h_2, E_1, E_2, sign_f=1.0):
    """Sum of both time orderings, for unit defect and phonon vertices.

    h is the A-B element of the Hamiltonian.  State 1 follows phonon
    emission, state 2 follows defect scattering.  Returns the amplitude
    for a defect on one A site and for a smooth scalar defect.
    """
    a = 1 / np.sqrt(2)
    b_i = a * np.conj(h_i) / np.abs(h_i)
    b_f = a * sign_f * np.conj(h_f) / np.abs(h_f)
    d_1 = E_1**2 - np.abs(h_1)**2
    d_2 = E_2**2 - np.abs(h_2)**2
    site_a = (a * (E_1 * a + h_1 * b_i) / d_1
              + (a * E_2 + np.conj(b_f) * np.conj(h_2)) * a / d_2)
    site_b = (np.conj(b_f) * (np.conj(h_1) * a + E_1 * b_i) / d_1
              + (a * h_2 + np.conj(b_f) * E_2) * b_i / d_2)
    return site_a, site_a + site_b


# ---- Phonon vertex from a numerically diagonalized oscillator ----
mass, freq, wave, coupling = 3.0, 0.7, 0.4, 1.3
x = np.linspace(-7, 7, 1401)
dx = x[1] - x[0]
diag = 1 / (mass * dx**2) + 0.5 * mass * freq**2 * x**2
off = -np.ones(len(x) - 1) / (2 * mass * dx**2)
_, states = eigh_tridiagonal(diag, off, select='i', select_range=(0, 1))
x01 = np.sum(states[:, 0] * x * states[:, 1])
vertex_direct = (coupling * wave * x01)**2
vertex_formula = coupling**2 / (2 * mass * (freq / wave)**2) * freq
assert abs(vertex_direct / vertex_formula - 1) < 2e-3

# ---- Honeycomb lattice: hopping 1, bond length 1, so v = 3/2 ----
BONDS = np.array([[0, 1], [np.sqrt(3) / 2, -0.5], [-np.sqrt(3) / 2, -0.5]])
K_POINT = 4 * np.pi / (3 * np.sqrt(3))
V_LAT = 1.5
CELL = 3 * np.sqrt(3) / 2


def lattice_h(px, py):
    return -sum(np.exp(1j * (px * d[0] + py * d[1])) for d in BONDS)


def lattice_mean_squares(k, q):
    """Angular mean squares: one-site (both final valleys), smooth."""
    ang_i = (2 * np.pi * (np.arange(20) + 0.13) / 20)[:, None, None]
    ang_f = (2 * np.pi * (np.arange(22) + 0.37) / 22)[None, :, None]
    ang_q = (2 * np.pi * (np.arange(26) + 0.29) / 26)[None, None, :]
    kx, ky = k * np.cos(ang_i), k * np.sin(ang_i)
    fx, fy = k * np.cos(ang_f), k * np.sin(ang_f)
    qx, qy = q * np.cos(ang_q), q * np.sin(ang_q)
    site_values, smooth_value = [], None
    for valley_f in (1, -1):
        site, smooth = amplitudes(
            lattice_h(K_POINT + kx, ky),
            lattice_h(valley_f * K_POINT + fx, fy),
            lattice_h(K_POINT + kx - qx, ky - qy),
            lattice_h(valley_f * K_POINT + fx + qx, fy + qy),
            V_LAT * k, V_LAT * k)
        site_values.append(np.mean(np.abs(site)**2))
        if valley_f == 1:
            smooth_value = np.mean(np.abs(smooth)**2)
    return site_values, smooth_value


k_test, q_test = 5e-5, 2e-3
site_ms, smooth_ms = lattice_mean_squares(k_test, q_test)
site_law = 1 / (2 * V_LAT**2 * q_test**2)
smooth_law = 3 * k_test**2 / (V_LAT**2 * q_test**4)
for value in site_ms:
    assert abs(value / site_law - 1) < 0.02
assert abs(smooth_ms / smooth_law - 1) < 0.03

# ---- Elastic transport rate from a sum over lattice states ----
n_grid = 1200
u1, u2 = np.meshgrid((np.arange(n_grid) + 0.31) / n_grid,
                     (np.arange(n_grid) + 0.17) / n_grid, indexing='ij')
px = 2 * np.pi * (u1 - u2) / np.sqrt(3)
py = 2 * np.pi * (u1 + u2) / 3
energy = np.abs(lattice_h(px, py))
shell = (energy > 0.1) & (energy < 0.2)
px, py = px[shell], py[shell]
h_shell = lattice_h(px, py)
grad = []
for axis in (0, 1):
    dh = -sum(1j * d[axis] * np.exp(1j * (px * d[0] + py * d[1]))
              for d in BONDS)
    grad.append(np.real(np.conj(h_shell) * dh) / np.abs(h_shell))
cosine = grad[0] / np.hypot(grad[0], grad[1])
# Each band state has weight 1/2 on the defect's sublattice.
rate_lattice = (2 * np.pi * 0.25 * np.sum(1 - cosine)
                / (n_grid**2 * CELL * 0.1))
rate_formula = np.pi * 0.15 / (2 * np.pi * V_LAT**2)
assert abs(rate_lattice / rate_formula - 1) < 0.03


# ---- Golden-rule power for q > q_cut, in a finite energy window ----
def direct_power(v, s, mu, Te, Tl, g2, niu2, q_cut):
    T_max = max(Te, Tl)
    nodes_w, weights_w = np.polynomial.legendre.leggauss(40)
    nodes_e, weights_e = np.polynomial.legendre.leggauss(60)
    w_low, w_high = s * q_cut, 25 * T_max
    omegas = 0.5 * (w_high - w_low) * (nodes_w + 1) + w_low
    omega_weights = 0.5 * (w_high - w_low) * weights_w
    ang_i = (2 * np.pi * (np.arange(24) + 0.21) / 24)[None, :, None]
    ang_f = (2 * np.pi * (np.arange(24) + 0.43) / 24)[None, None, :]
    total = 0.0
    for w, dw in zip(omegas, omega_weights):
        q = w / s
        low, high = mu - 7 * T_max, mu + w + 7 * T_max
        e_i = 0.5 * (high - low) * (nodes_e + 1) + low
        de = 0.5 * (high - low) * weights_e
        e_f = e_i - w
        f_i, f_f = expit((mu - e_i) / Te), expit((mu - e_f) / Te)
        empty_i, empty_f = expit((e_i - mu) / Te), expit((e_f - mu) / Te)
        N = bose(w, Tl)
        net = f_i * empty_f * (N + 1) - f_f * empty_i * N
        E_i, E_f = e_i[:, None, None], e_f[:, None, None]
        k_i, k_f = E_i / v, np.abs(E_f) / v
        mean_square = np.zeros(len(e_i))
        for val_i in (1, -1):
            for val_f in (1, -1):
                site, _ = amplitudes(
                    val_i * np.cos(ang_i) - 1j * np.sin(ang_i),
                    val_f * np.cos(ang_f) - 1j * np.sin(ang_f),
                    v * (val_i * (k_i * np.cos(ang_i) - q)
                         - 1j * k_i * np.sin(ang_i)),
                    v * (val_f * (k_f * np.cos(ang_f) + q)
                         - 1j * k_f * np.sin(ang_f)),
                    E_f, E_i, np.where(E_f >= 0, 1.0, -1.0))
                mean_square += np.mean(np.abs(site)**2, axis=(1, 2))
        dos_i = np.abs(e_i) / (2 * np.pi * v**2)
        dos_f = np.abs(e_f) / (2 * np.pi * v**2)
        inner = np.sum(de * dos_i * dos_f * mean_square * net)
        phase_space = q / (2 * np.pi) / s
        total += (dw * phase_space * 2 * 2 * np.pi * niu2 * g2
                  * w**2 * inner)
    return total


# Deep in the regime: mu = v = 1, s = 1/2000, coupling and kF l = 1.
deep_ratios = []
deep_pairs = ((0.02, 0.01), (0.03, 0.02))
for hot, cold in deep_pairs:
    nu_deep = 1 / (2 * np.pi)
    niu2_deep = 1 / (np.pi * nu_deep)
    found = direct_power(1.0, 1 / 2000, 1.0, hot, cold, 1.0, niu2_deep, 4.0)
    law = cubic_coefficient(1.0, nu_deep, 1.0) * (hot**3 - cold**3)
    deep_ratios.append(found / law)
    assert abs(found / law - 1) < 0.02

# ---- Worked example, energies in eV and lengths in angstrom ----
hv, velocity_ratio = 6.5, 50.0
hs = hv / velocity_ratio
mu, Te, Tl, kfl, D, bond = 0.1, 0.012, 0.006, 20.0, 20.0, 1.42
hbar_eVs = const.hbar / const.e
hbar_eVps = hbar_eVs * 1e12
kB_eV = const.k / const.e
sound = hs * 1e-10 / hbar_eVs
cell_area = CELL * bond**2
rho_s2 = 2 * 12 * const.atomic_mass * sound**2 / const.e / cell_area
g2 = D**2 / (2 * rho_s2)
kF = mu / hv
nu1 = kF / (2 * np.pi * hv)
mfp = kfl / kF
niu2 = hv / (mfp * np.pi * nu1)
A = cubic_coefficient(g2, nu1, kfl)
P = A * (Te**3 - Tl**3)
P0 = 4 * np.pi * g2 * nu1**2 * (hs * kF)**2 * (Te - Tl)
ratio_formula = (4 * ZETA3 / (np.pi * kfl)
                 * (Te**2 + Te * Tl + Tl**2) / (hs * kF)**2)
assert abs(P / P0 / ratio_formula - 1) < 1e-10
T_cross = hs * kF * np.sqrt(np.pi * kfl / (12 * ZETA3))

# Ordinary collisions by quadrature over angle and electron energy.
# Momenta and density of states are held at their Fermi-circle values,
# so this tests only the expansion of the Bose functions.  Their energy
# dependence would raise P0 by about 28% in this example and lower P/P0.
theta = 2 * np.pi * (np.arange(400) + 0.5) / 400
w_theta = hs * kF * np.abs(np.exp(1j * theta) - 1)
overlap = np.abs((1 + np.exp(1j * theta)) / 2)**2
e_grid = np.linspace(-25 * Te, 25 * Te, 1501)[:, None]
f_up, f_down = expit(-e_grid / Te), expit(-(e_grid - w_theta) / Te)
N_l = bose(w_theta, Tl)
net = f_up * (1 - f_down) * (N_l + 1) - f_down * (1 - f_up) * N_l
net_energy = np.sum(net, axis=0) * (e_grid[1, 0] - e_grid[0, 0])
P0_direct = (4 * 2 * np.pi * nu1**2 * g2
             * np.mean(w_theta**2 * overlap * net_energy))
assert abs(P0_direct / P0 - 1) < 0.02

# Finite-parameter correction for q > 4 kF.  The energy integral stops
# 7 Te outside the interval from mu to mu + w.  This leaves out hotter
# electrons, which can reach resonant virtual states even at these q.
q_cut = 4 * kF
bracket, _ = quad(lambda w: w**2 * (bose(w, Te) - bose(w, Tl)),
                  hs * q_cut, 40 * Te, epsabs=1e-14)
full_bracket = 2 * ZETA3 * (Te**3 - Tl**3)
P_range = A * bracket / (2 * ZETA3)
P_full = direct_power(hv, hs, mu, Te, Tl, g2, niu2, q_cut)
correction = P_full / P_range
assert abs(correction - 1) < 0.2

to_SI = const.e * 1e20
print("TESTS")
print(f"phonon vertex, numerical/formula: {vertex_direct/vertex_formula:.5f}")
print(f"one-site mean square, same valley/law: {site_ms[0]/site_law:.4f}")
print(f"one-site mean square, other valley/law: {site_ms[1]/site_law:.4f}")
print(f"smooth scalar mean square/law: {smooth_ms/smooth_law:.4f}")
print(f"elastic rate, lattice/formula: {rate_lattice/rate_formula:.4f}")
for pair, value in zip(deep_pairs, deep_ratios):
    print(f"deep regime Te/mu={pair[0]}, Tl/mu={pair[1]}: "
          f"direct/cubic law = {value:.4f}")
print(f"ordinary collisions at kF, direct/formula: {P0_direct/P0:.4f}")
print("EXAMPLE INPUTS")
print(f"hbar v = {hv:.2f} eV angstrom")
print(f"v/s = {velocity_ratio:.0f}")
print(f"hbar s = {hs:.3f} eV angstrom")
print(f"mu = {mu:.3f} eV")
print(f"Te = {Te:.4f} eV = {Te/kB_eV:.1f} K")
print(f"Tl = {Tl:.4f} eV = {Tl/kB_eV:.1f} K")
print(f"kF l = {kfl:.0f}")
print(f"D = {D:.1f} eV")
print(f"carbon bond length = {bond:.2f} angstrom")
print("EXAMPLE RESULTS")
print(f"kF = {kF:.5f} 1/angstrom")
print(f"mean free path l = {mfp:.0f} angstrom")
print(f"phonon scale hbar s kF = {hs*kF:.5f} eV")
print(f"thermal phonon momentum Te/(hbar s) = {Te/hs:.4f} 1/angstrom")
print(f"virtual energy v Te/s = {hv*Te/hs:.3f} eV")
print(f"rho s^2 = {rho_s2:.3f} eV/angstrom^2")
print(f"g^2 = {g2:.3f} eV angstrom^2")
print(f"nu1 = {nu1:.4e} 1/(eV angstrom^2)")
print(f"n_i u^2 = {niu2:.3f} eV^2 angstrom^2")
print(f"zeta(3) = {ZETA3:.6f}")
print(f"Te^3 - Tl^3 = {Te**3-Tl**3:.4e} eV^3")
print(f"A = {A/hbar_eVps:.4e} 1/(eV^2 angstrom^2 ps)")
print(f"A in SI = {A/hbar_eVs*kB_eV**3*to_SI:.4e} W/(m^2 K^3)")
print(f"P = {P/hbar_eVps:.4e} eV/(angstrom^2 ps)")
print(f"P in SI = {P/hbar_eVs*to_SI:.4e} W/m^2")
print(f"ordinary P0 at leading order = {P0/hbar_eVps:.4e} eV/(angstrom^2 ps)")
print(f"P/P0 = {P/P0:.3f}")
print(f"estimated crossover temperature = {T_cross:.5f} eV")
print(f"share of cubic law from q < 4 kF = {1-bracket/full_bracket:.4f}")
print(f"q > 4 kF: windowed golden rule/leading law = {correction:.4f}")
print(f"smooth/one-site mean square at q=Te/(hbar s): "
      f"{6*(kF*hs/Te)**2:.4f}")
print("all good")
```

Running it gives:

```
TESTS
phonon vertex, numerical/formula: 0.99997
one-site mean square, same valley/law: 1.0019
one-site mean square, other valley/law: 1.0019
smooth scalar mean square/law: 1.0019
elastic rate, lattice/formula: 1.0077
deep regime Te/mu=0.02, Tl/mu=0.01: direct/cubic law = 1.0000
deep regime Te/mu=0.03, Tl/mu=0.02: direct/cubic law = 1.0005
ordinary collisions at kF, direct/formula: 0.9908
EXAMPLE INPUTS
hbar v = 6.50 eV angstrom
v/s = 50
hbar s = 0.130 eV angstrom
mu = 0.100 eV
Te = 0.0120 eV = 139.3 K
Tl = 0.0060 eV = 69.6 K
kF l = 20
D = 20.0 eV
carbon bond length = 1.42 angstrom
EXAMPLE RESULTS
kF = 0.01538 1/angstrom
mean free path l = 1300 angstrom
phonon scale hbar s kF = 0.00200 eV
thermal phonon momentum Te/(hbar s) = 0.0923 1/angstrom
virtual energy v Te/s = 0.600 eV
rho s^2 = 18.522 eV/angstrom^2
g^2 = 10.798 eV angstrom^2
nu1 = 3.7670e-04 1/(eV angstrom^2)
n_i u^2 = 4.225 eV^2 angstrom^2
zeta(3) = 1.202057
Te^3 - Tl^3 = 1.5120e-06 eV^3
A = 2.2387e-03 1/(eV^2 angstrom^2 ps)
A in SI = 2.2952e-02 W/(m^2 K^3)
P = 3.3849e-09 eV/(angstrom^2 ps)
P in SI = 5.4232e+04 W/m^2
ordinary P0 at leading order = 7.0209e-10 eV/(angstrom^2 ps)
P/P0 = 4.821
estimated crossover temperature = 0.00417 eV
share of cubic law from q < 4 kF = 0.0509
q > 4 kF: windowed golden rule/leading law = 1.0524
smooth/one-site mean square at q=Te/(hbar s): 0.1667
all good
```
